**Potential lineup of metals, insulators and an oxide stack**

The program tests the metal lineup $V_R-V_L=\bar\mu_L-\bar\mu_R$, where $V$ is the mean electron potential energy and $\bar\mu$ the bulk chemical potential measured from it. It asserts that four different metal interfaces agree with separate bulk calculations within 0.01 eV; all four print $-0.8302$ eV. For two insulators it asserts that a weaker bond and a fixed dipole move the lineup, while the output shows that exchanging two interface planes hardly does. A buried dipole of bare step $S$ is asserted to leave $S/\varepsilon$ within 1%, with $\varepsilon$ computed from the bulk bands. An initially overlapping band lineup is asserted to return to within 0.2 eV of the allowed window, and the output places it well inside. Poisson solutions assert that a dipole leaves the far lineup of a doped junction and of two wired metals unchanged. In the SiO$_2$/HfO$_2$ example, a 0.3 eV dipole produces oxide fields that a 0.3 V bias removes. The program also sizes electrode screening, tunnelling, trapped charge and thermal effects for rough typical parameters.

## Program and output

```python
"""Result under test: the mean-potential step between two joined metals is
V_right - V_left = mu_left - mu_right, with each mu a bulk chemical potential
measured from the mean potential, for every interface structure. Two insulators
keep an interface-dependent step; a small embedded dipole S leaves S/epsilon.
V, U: electron potential energies (eV); lengths in nm; kT in eV.
Layer model: cubic crystal, two sublattices, one orbital per atom, two atoms
per plane cell; center +- half_gap are site energies, hop is the hopping energy.
Only plane-averaged Coulomb forces are kept; exchange and correlation are absent.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

Material = namedtuple("Material", "center half_gap hop electrons")
COULOMB = const.e / const.epsilon_0 * 1e9       # e/epsilon_0 in V nm
ROOM = const.k * 300 / const.e                  # eV
SPACING = 0.3                                 # nm
PLANE_K = COULOMB / (2 * SPACING)               # eV per electron per plane cell
N = 20                                        # planes on each side
SHEET = 0.02                                  # fixed charge, e per plane cell

angles = (np.arange(6) + 0.5) * np.pi / 6
sums = np.abs(2 * (np.cos(angles)[:, None] + np.cos(angles))).round(10)
INPLANE, counts = np.unique(sums, return_counts=True)
WEIGHT = counts / counts.sum()
KZ = 2 * np.pi * (np.arange(400) + 0.5) / 400


def bulk_energy(mat):
    coupling = mat.hop * (INPLANE[:, None] + 2 * np.cos(KZ))
    return np.sqrt(mat.half_gap**2 + coupling**2)


def bulk_count(mat, mu, kT):
    energy = bulk_energy(mat)
    filled = (expit((mu - mat.center - energy) / kT)
              + expit((mu - mat.center + energy) / kT))
    return 2 * WEIGHT @ filled.mean(axis=1)


def bulk_mu(mat, kT):
    return brentq(lambda mu: bulk_count(mat, mu, kT) - mat.electrons, -30, 30)


def bulk_epsilon(mat):
    slope = 2 * mat.hop * np.sin(KZ)
    term = mat.half_gap**2 * slope**2 / (2 * bulk_energy(mat)**5)
    return 1 + PLANE_K * WEIGHT @ term.mean(axis=1)


def slab_density(V, planes, bonds, kT, total):
    """Electrons per plane and their response to V at fixed total number."""
    n = len(planes)
    center, gap, hop, _ = np.array(planes).T
    i = np.arange(n)
    j = i[:-1]
    levels, vectors = [], []
    for g in INPLANE:
        H = np.zeros((n, 2, n, 2))
        H[i, 0, i, 0] = center + gap + V
        H[i, 1, i, 1] = center - gap + V
        H[i, 0, i, 1] = H[i, 1, i, 0] = -hop * g
        H[j, 0, j + 1, 1] = H[j, 1, j + 1, 0] = -bonds
        H[j + 1, 1, j, 0] = H[j + 1, 0, j, 1] = -bonds
        e, psi = np.linalg.eigh(H.reshape(2 * n, 2 * n))
        levels.append(e)
        vectors.append(psi.reshape(n, 2, 2 * n))
    levels = np.array(levels)
    mu = brentq(lambda m: 2 * WEIGHT @ expit((m - levels) / kT).sum(axis=1)
                - total, levels.min() - 10, levels.max() + 10)
    density, response = np.zeros(n), np.zeros((n, n))
    for w, e, psi in zip(WEIGHT, levels, vectors):
        f = expit((mu - e) / kT)
        density += 2 * w * np.einsum("nai,i->n", psi**2, f)
        de = e[:, None] - e
        close = np.abs(de) < 1e-6
        ratio = np.where(close, (-f * (1 - f) / kT)[:, None],
                         (f[:, None] - f) / np.where(close, 1, de))
        pair = psi.transpose(0, 2, 1) @ psi
        response += 2 * w * ((pair * ratio).reshape(n, -1)
                             @ pair.reshape(n, -1).T)
    if abs(response.sum()) > 1e-9:
        side = response.sum(axis=1)
        response -= np.outer(side, side) / response.sum()
    return density, response


def lineup(left, right, kT, structure):
    """Self-consistent V(right interior) - V(left interior)."""
    planes = [left] * N + [right] * N
    if structure == "intermixed":
        planes[N - 1], planes[N] = planes[N], planes[N - 1]
    hops = np.array([p.hop for p in planes])
    bonds = (hops[1:] + hops[:-1]) / 2
    if structure == "weak bond":
        bonds[N - 1] *= 0.3
    neutral = np.array([p.electrons for p in planes], dtype=float)
    if structure == "dipole":
        neutral[N - 1] += SHEET
        neutral[N] -= SHEET
    if structure == "buried dipole":
        neutral[N - 6] += SHEET
        neutral[N - 5] -= SHEET
    place = np.arange(2 * N)
    kernel = -PLANE_K / 2 * np.abs(place[:, None] - place)

    def evaluate(V):
        density, response = slab_density(V, planes, bonds, kT, neutral.sum())
        return V - kernel @ (density - neutral), response

    V = np.zeros(2 * N)
    residual, response = evaluate(V)
    for _ in range(80):
        if np.abs(residual).max() < 1e-6:
            return V[N + 8:N + 12].mean() - V[8:12].mean()
        step = np.linalg.solve(np.eye(2 * N) - kernel @ response, -residual)
        scale = min(1, 2 / np.abs(step).max())
        while True:
            trial, trial_response = evaluate(V + scale * step)
            if np.linalg.norm(trial) < np.linalg.norm(residual):
                break
            scale /= 2
            assert scale > 1e-5, "no descent in the layer model"
        V = V + scale * step
        residual, response = trial, trial_response
    raise AssertionError("layer model did not converge")


def solve_poisson(eps, jumps, h, source, U):
    """Solve (eps U')' = source(U), zero field at both ends, given dipole jumps."""
    link = 2 / (1 / eps[:-1] + 1 / eps[1:]) / h**2
    for _ in range(300):
        flux = link * (np.diff(U) - jumps)
        value, slope = source(U)
        residual = -value
        residual[:-1] += flux
        residual[1:] -= flux
        bands = np.zeros((3, len(U)))
        bands[0, 1:] = link
        bands[2, :-1] = link
        bands[1] = -slope
        bands[1, :-1] -= link
        bands[1, 1:] -= link
        step = solve_banded((1, 1), bands, -residual)
        size = np.abs(step).max()
        U = U + step * min(1, 0.1 / max(size, 1e-30))
        if size < 1e-8:
            return U
    raise AssertionError("Poisson solution did not converge")


print(f"layer model: plane spacing {SPACING} nm, {N} planes per side")
print(f"Coulomb energy K per plane charge: {PLANE_K:.3f} eV")
bare = PLANE_K * SHEET
print(f"fixed dipole: {SHEET} e per cell, bare step {bare:.4f} eV")

# Metals: bulk prediction against self-consistent junctions.
METAL_KT = 0.25
metal_L = Material(0.0, 0.0, 1.0, 1.4)
metal_R = Material(-0.5, 0.0, 0.8, 2.2)
mu_L, mu_R = bulk_mu(metal_L, METAL_KT), bulk_mu(metal_R, METAL_KT)
predicted = mu_L - mu_R
for name, m, mu in (("left", metal_L, mu_L), ("right", metal_R, mu_R)):
    dos = (bulk_count(m, mu + .01, METAL_KT)
           - bulk_count(m, mu - .01, METAL_KT)) / .02
    assert dos > 0.05
    print(f"metal {name}: center {m.center} eV, hop {m.hop} eV, "
          f"{m.electrons} electrons/cell")
    print(f"  bulk mu {mu:.4f} eV, dn/dmu {dos:.4f} per eV per cell")
print(f"metal kT {METAL_KT} eV; predicted lineup {predicted:.4f} eV")
for structure in ("abrupt", "weak bond", "intermixed", "dipole"):
    found = lineup(metal_L, metal_R, METAL_KT, structure)
    print(f"  metal lineup, {structure}: {found:.4f} eV")
    # Remaining difference: finite slab thickness.
    assert abs(found - predicted) < 0.01

# Insulators: same model with a gap.
ins_L = Material(0.0, 3.0, 1.5, 2.0)
ins_R = Material(1.0, 2.5, 1.5, 2.0)
for name, m in (("left", ins_L), ("right", ins_R)):
    change = (bulk_count(m, m.center + m.half_gap / 2, ROOM)
              - bulk_count(m, m.center - m.half_gap / 2, ROOM))
    assert abs(change) < 1e-9
    print(f"insulator {name}: center {m.center} eV, gap {2*m.half_gap} eV, "
          f"hop {m.hop} eV, epsilon {bulk_epsilon(m):.4f}")
window = ins_L.half_gap + ins_R.half_gap
steps = {}
for structure in ("abrupt", "weak bond", "intermixed", "dipole",
                  "buried dipole"):
    steps[structure] = lineup(ins_L, ins_R, ROOM, structure)
    print(f"  insulator lineup, {structure}: {steps[structure]:.4f} eV")
    assert abs(steps[structure] + ins_R.center - ins_L.center) < window
screened = steps["buried dipole"] - steps["abrupt"]
expected = bare / bulk_epsilon(ins_L)
print(f"buried dipole change {screened:.4f} eV; S/epsilon {expected:.4f} eV")
assert abs(screened / expected - 1) < 0.01
assert abs(steps["dipole"] - steps["abrupt"]) > 0.1
assert abs(steps["weak bond"] - steps["abrupt"]) > 0.01

# Initially overlapping bands: the self-consistent lineup must return to
# within 0.2 eV of the window.
overlap = ins_R._replace(center=8.0)
offset = overlap.center + lineup(ins_L, overlap, 0.1, "abrupt")
print(f"overlap test (kT 0.1 eV): center offset {overlap.center} -> "
      f"{offset:.3f} eV, window {window} eV")
assert offset < window + 0.2

# Doped semiconductor: far step fixed, local bending changed by a dipole.
h = 0.5
donors = np.r_[np.full(200, 1e-3), np.full(400, 1e-4)]    # nm^-3
far_expected = ROOM * np.log(donors[0] / donors[-1])


def doped_source(U):
    electrons = donors[0] * np.exp(-U / ROOM)
    return COULOMB * (donors - electrons), COULOMB * electrons / ROOM


print(f"doped junction: {donors[0]*1e21:.0e} / {donors[-1]*1e21:.0e} cm^-3, "
      f"epsilon 11.7, 300 K, kT ln ratio {far_expected:.4f} eV")
for dipole in (0.0, 0.2):
    jumps = np.zeros(599)
    jumps[199] = dipole
    U = solve_poisson(np.full(600, 11.7), jumps, h, doped_source, np.zeros(600))
    far = U[-1] - U[0]
    print(f"  dipole {dipole} eV: far step {far:.4f}, left bending "
          f"{U[199]-U[0]:.4f}, right bending {U[-1]-U[200]:.4f} eV")
    assert abs(far - far_expected) < 1e-4

# Oxide stack with electrodes joined by a wire.
d1, d2, eps1, eps2, screen, dipole = 1.0, 2.0, 3.9, 20.0, 0.05, 0.3
metal_step = 0.5
h = 0.01
eps = np.r_[np.ones(100), np.full(100, eps1), np.full(200, eps2), np.ones(100)]
stiff = np.r_[np.ones(100), np.zeros(300), np.ones(100)] / screen**2


def stack(added, bias):
    level = np.r_[np.zeros(400), np.full(100, metal_step + bias)]
    jumps = np.zeros(499)
    jumps[[99, 199, 399]] = 0.2, added, 0.3
    U = solve_poisson(eps, jumps, h, lambda u: ((u - level) * stiff, stiff),
                      np.zeros(500))
    return U[-1] - U[0], (U[190] - U[110]) / (80 * h), \
        (U[380] - U[220]) / (160 * h)


flat, with_dipole, restored = stack(0, 0), stack(dipole, 0), stack(dipole, dipole)
rigid = -dipole / (d1 + d2 * eps1 / eps2)
soft = -dipole / (d1 + d2 * eps1 / eps2 + 2 * screen * eps1)
assert abs(flat[0] - metal_step) < 1e-5
assert abs(with_dipole[0] - metal_step) < 1e-5
assert abs(with_dipole[1] / soft - 1) < 0.01
assert abs(with_dipole[2] / (soft * eps1 / eps2) - 1) < 0.01
assert max(abs(flat[1]), abs(restored[1])) < 1e-5
print(f"stack (rough): SiO2 {d1} nm, eps {eps1}; HfO2 {d2} nm, eps {eps2}")
print(f"electrode lineup: {flat[0]:.4f} eV before, {with_dipole[0]:.4f} eV "
      f"after a {dipole} eV dipole")
print(f"ideal electrodes: |field| SiO2 {-10*rigid:.3f}, "
      f"HfO2 {-10*rigid*eps1/eps2:.3f} MV/cm")
print(f"screening length {screen} nm: |field| SiO2 {-10*with_dipole[1]:.3f}, "
      f"HfO2 {-10*with_dipole[2]:.3f} MV/cm")
print(f"field reduction by electrode screening: {100*(1-soft/rigid):.1f} %")
print(f"flat-band bias {dipole} V leaves SiO2 field "
      f"{abs(10*restored[1]):.1e} MV/cm")
print(f"field/breakdown (rough 10 and 4 MV/cm): SiO2 {-rigid*10/10:.3f}, "
      f"HfO2 {-rigid*10*eps1/eps2/4:.3f}")

# Tunnelling at small bias; barriers and masses are rough typical values.
barriers, masses = np.array([3.7, 2.2]), np.array([0.5, 0.2])
widths = np.array([d1, d2])
kappa = np.sqrt(2 * masses * const.m_e * barriers * const.e) / const.hbar * 1e-9
modes = quad(lambda k: k / (2 * np.pi)
             * np.exp(-2 * widths @ (np.sqrt(kappa**2 + k**2) - kappa)), 0, 30)[0]
assert abs(modes * 4 * np.pi * (widths @ (1 / kappa)) - 1) < 0.15
transmission = np.exp(-2 * widths @ kappa)
conductance = 2 * const.e**2 / const.h * modes * 1e14 * transmission
capacitance = const.epsilon_0 / ((d1 / eps1 + d2 / eps2) * 1e-9) * 1e-4
print(f"barriers {barriers} eV, masses {masses} m_e, "
      f"transmission {transmission:.2e}")
print(f"tunnel conductance {conductance:.2e} S/cm2, capacitance "
      f"{capacitance*1e6:.3f} uF/cm2")
print(f"equilibration time by tunnelling, no wire: "
      f"{capacitance/conductance*1e3:.2f} ms")
trap = COULOMB * 1e-2 * d2**2 / (2 * eps2)
print(f"trapped charge 1e19 cm^-3 in HfO2: potential scale {trap*1e3:.1f} meV")
thermal = np.pi**2 * ROOM**2 / (12 * 5.0)
print(f"thermal shift of mu, free-electron metal, E_F 5 eV: "
      f"{thermal*1e3:.3f} meV")
states = 2 * (const.m_e * const.k * 300 / (2 * np.pi * const.hbar**2))**1.5
intrinsic = states * np.exp(-5.8 / (2 * ROOM))
debye = np.sqrt(eps2 * const.epsilon_0 * const.k * 300
                / (2 * const.e**2 * intrinsic))
print(f"ideal oxide, gap 5.8 eV, 300 K: carriers {intrinsic*1e-6:.1e} cm^-3, "
      f"Debye length {debye:.1e} m")
assert debye > 1
print("checks complete")
```

Output:

```
layer model: plane spacing 0.3 nm, 20 planes per side
Coulomb energy K per plane charge: 30.159 eV
fixed dipole: 0.02 e per cell, bare step 0.6032 eV
metal left: center 0.0 eV, hop 1.0 eV, 1.4 electrons/cell
  bulk mu -1.0494 eV, dn/dmu 0.5690 per eV per cell
metal right: center -0.5 eV, hop 0.8 eV, 2.2 electrons/cell
  bulk mu -0.2192 eV, dn/dmu 0.7135 per eV per cell
metal kT 0.25 eV; predicted lineup -0.8302 eV
  metal lineup, abrupt: -0.8302 eV
  metal lineup, weak bond: -0.8302 eV
  metal lineup, intermixed: -0.8302 eV
  metal lineup, dipole: -0.8302 eV
insulator left: center 0.0 eV, gap 6.0 eV, hop 1.5 eV, epsilon 1.9981
insulator right: center 1.0 eV, gap 5.0 eV, hop 1.5 eV, epsilon 2.4820
  insulator lineup, abrupt: -0.5488 eV
  insulator lineup, weak bond: -0.1074 eV
  insulator lineup, intermixed: -0.5489 eV
  insulator lineup, dipole: -0.2830 eV
  insulator lineup, buried dipole: -0.2475 eV
buried dipole change 0.3013 eV; S/epsilon 0.3019 eV
overlap test (kT 0.1 eV): center offset 8.0 -> 2.722 eV, window 5.5 eV
doped junction: 1e+18 / 1e+17 cm^-3, epsilon 11.7, 300 K, kT ln ratio 0.0595 eV
  dipole 0.0 eV: far step 0.0595, left bending 0.0182, right bending 0.0392 eV
  dipole 0.2 eV: far step 0.0595, left bending -0.0181, right bending -0.1196 eV
stack (rough): SiO2 1.0 nm, eps 3.9; HfO2 2.0 nm, eps 20.0
electrode lineup: 0.5000 eV before, 0.5000 eV after a 0.3 eV dipole
ideal electrodes: |field| SiO2 2.158, HfO2 0.421 MV/cm
screening length 0.05 nm: |field| SiO2 1.684, HfO2 0.328 MV/cm
field reduction by electrode screening: 21.9 %
flat-band bias 0.3 V leaves SiO2 field 3.5e-16 MV/cm
field/breakdown (rough 10 and 4 MV/cm): SiO2 0.216, HfO2 0.105
barriers [3.7 2.2] eV, masses [0.5 0.2] m_e, transmission 1.11e-12
tunnel conductance 9.78e-04 S/cm2, capacitance 2.484 uF/cm2
equilibration time by tunnelling, no wire: 2.54 ms
trapped charge 1e19 cm^-3 in HfO2: potential scale 18.1 meV
thermal shift of mu, free-electron metal, E_F 5 eV: 0.110 meV
ideal oxide, gap 5.8 eV, 300 K: carriers 4.8e-30 cm^-3, Debye length 1.7e+15 m
checks complete
```
